**Series-model test of sidewall damage in low-k gaps**

For spacings s ≥ 2d, the program tests 1/k_eff = 1/k_u + B/s with B = 2d(1/k_d − 1/k_u). Here k_u and k_d are the undamaged and damaged relative permittivities, d is the damaged thickness on each wall, and k_eff is the effective permittivity of the gap. It computes k_eff by quadrature and asserts that a line fit returns k_u and B, that pairs (d, k_d) found by matching one spacing also match the others, and that the numerical Jacobian has rank 2. It also asserts that a merged gap raises the rank to 3, that a graded layer of equal B gives the same data, that the formulas for spacing and random errors hold, and that those for the apparent k_u under area and depth errors hold. The rounded data give k_u = 2.50 and B = −1.50 nm, with solutions ranging from d = 2.5 nm, k_d = 10.1 to d = 15 nm, k_d = 2.86 among those printed. A two-dimensional field solver is asserted to reproduce the series law when there is no space above or below the lines. With fringing included and k_eff taken relative to the same comb in vacuum, the line fit gives k_u = 2.51 and B = −1.11 nm, and two pairs of equal B differ by up to 0.021 in k_eff.

## Program and output

```python
"""Sidewall damage in a low-k dielectric between two metal lines.
Result under test: for spacings s >= 2 d,
    1/k_eff = 1/k_u + B/s,   B = 2 d (1/k_d - 1/k_u),
so data at several spacings fix k_u and B, but not d and k_d separately.
s: line spacing (nm); d: damaged thickness on each wall (nm);
k_u, k_d: relative permittivity of undamaged and damaged dielectric;
k_eff: defined by C = eps0 k_eff A / s, except for the comb with fringing,
where k_eff = C / C_vacuum of the same comb.  Lengths are in nm throughout.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

K_U, DEPTH, K_D = 2.5, 5.0, 4.0
SPACINGS = np.array([30.0, 40.0, 60.0, 90.0])
LINE_WIDTH, LINE_HEIGHT = 30.0, 60.0
NOISE = 0.01


def k_from_profile(s, profile, depth):
    """k_eff from the voltage integral over a symmetric profile k(x)."""
    breaks = [depth] if depth < s / 2 else None
    half = quad(lambda x: 1 / profile(x), 0, s / 2, points=breaks,
                epsabs=1e-12, epsrel=1e-12)[0]
    return s / (2 * half)


def k_step(s, k_u, d, k_d):
    """k_eff for uniform damaged layers; they merge when 2 d > s."""
    return k_from_profile(s, lambda x: k_d if x < d else k_u, d)


def fit_line(s, k_eff):
    """Least squares of 1/k_eff against 1/s; returns k_u and B."""
    slope, intercept = np.polyfit(1 / s, 1 / k_eff, 1)
    return 1 / intercept, slope


# ---- exact data: the fit returns k_u and the combination B
k_exact = np.array([k_step(s, K_U, DEPTH, K_D) for s in SPACINGS])
B_TRUE = 2 * DEPTH * (1 / K_D - 1 / K_U)
ku_check, b_check = fit_line(SPACINGS, k_exact)
assert abs(ku_check - K_U) < 1e-8 and abs(b_check - B_TRUE) < 1e-7
s1, s2, k1, k2 = SPACINGS[0], SPACINGS[-1], k_exact[0], k_exact[-1]
assert abs((s2 - s1) / (s2 / k2 - s1 / k1) - K_U) < 1e-8

# ---- rounded data, as given to the reader
k_data = np.round(k_exact, 2)
ku_fit, b_fit = fit_line(SPACINGS, k_data)
x = 1 / SPACINGS
x_dev = x - x.mean()
w_slope = x_dev / np.sum(x_dev**2)
w_icept = 1 / len(x) - x.mean() * w_slope
round_bound = K_U**2 * np.sum(np.abs(w_icept) * 0.005 / k_exact**2)
assert abs(ku_fit - K_U) < 1.05 * round_bound
ku_two = (s2 - s1) / (s2 / k_data[-1] - s1 / k_data[0])
k_line = 1 / (1 / ku_fit + b_fit / SPACINGS)
max_resid = np.max(np.abs(k_line - k_data))
assert max_resid < 0.01

print("Inputs: k_u = %.2f, d = %.1f nm, k_d = %.2f" % (K_U, DEPTH, K_D))
print("B from the inputs = %.4f nm" % B_TRUE)
for s, ke, kd in zip(SPACINGS, k_exact, k_data):
    cap = epsilon_0 * kd * LINE_HEIGHT / s * 1e12
    print("s = %.0f nm: k_eff = %.4f, rounded %.2f, 1/k_eff = %.5f, "
          "C/length = %.2f aF/um" % (s, ke, kd, 1 / kd, cap))
print("Fit to rounded data: 1/k_u = %.5f, k_u = %.4f, B = %.4f nm"
      % (1 / ku_fit, ku_fit, b_fit))
print("k_u from the 30 and 90 nm rounded data alone = %.4f" % ku_two)
print("Largest misfit of k_eff = %.4f" % max_resid)


# ---- solution curve: match one spacing by root finding, check the rest
def kd_by_root(d):
    return brentq(lambda kd: k_step(SPACINGS[0], ku_fit, d, kd)
                  - k_line[0], 1.0, 200.0, xtol=1e-12)


print("Pairs that give the same k_eff at all four spacings:")
for d in (2.5, 3.0, 5.0, 10.0, 15.0):
    kd = kd_by_root(d)
    assert abs(1 / kd - (1 / ku_fit + b_fit / (2 * d))) < 1e-8
    again = np.array([k_step(s, ku_fit, d, kd) for s in SPACINGS])
    assert np.max(np.abs(again - k_line)) < 1e-7
    print("  d = %.1f nm, k_d = %.3f" % (d, kd))
d_min = -ku_fit * b_fit / 2
assert k_step(SPACINGS[0], ku_fit, 0.95 * d_min, 1e9) < k_line[0]
assert k_step(SPACINGS[0], ku_fit, 1.05 * d_min, 1e9) > k_line[0]
assert abs(kd_by_root(SPACINGS[0] / 2) - k_line[0]) < 1e-8
print("Limits: d > %.3f nm; d <= %.1f nm, where k_d = %.3f"
      % (d_min, SPACINGS[0] / 2, k_line[0]))
kd5 = kd_by_root(5.0)
sens = kd5**2 * b_fit / (2 * 5.0**2)
sens_num = (kd_by_root(5.01) - kd_by_root(4.99)) / 0.02
assert abs(sens - sens_num) < 1e-4
print("dk_d/dd at d = 5 nm: %.3f per nm" % sens)


# ---- rank of the numerical Jacobian in (ln k_u, ln d, ln k_d)
def jacobian(spacings):
    p0, step = np.log([K_U, DEPTH, K_D]), 1e-4
    cols = []
    for j in range(3):
        e = np.zeros(3)
        e[j] = step
        up = [k_step(s, *np.exp(p0 + e)) for s in spacings]
        down = [k_step(s, *np.exp(p0 - e)) for s in spacings]
        cols.append((np.array(up) - np.array(down)) / (2 * step))
    return np.array(cols).T


_, sv, vt = np.linalg.svd(jacobian(SPACINGS))
null = vt[-1]
null_ratio = K_D * B_TRUE / (2 * DEPTH)
assert sv[1] / sv[0] > 1e-3 and sv[2] / sv[0] < 1e-6
assert abs(null[0]) < 1e-5 and abs(null[2] / null[1] - null_ratio) < 1e-4
S_MERGED = 8.0
sv_m = np.linalg.svd(jacobian(np.append(SPACINGS, S_MERGED)))[1]
assert sv_m[2] / sv_m[0] > 1e-3
print("Jacobian singular values: %.4f, %.4f, %.1e" % tuple(sv))
print("Null direction dln(k_d)/dln(d) = %.4f" % (null[2] / null[1]))
print("With a merged %.0f nm gap added: %.4f, %.4f, %.4f"
      % ((S_MERGED,) + tuple(sv_m)))
D_ALT = 10.0
KD_ALT = 1 / (1 / K_U + B_TRUE / (2 * D_ALT))
merged = [k_step(S_MERGED, K_U, DEPTH, K_D),
          k_step(S_MERGED, K_U, D_ALT, KD_ALT)]
assert abs(merged[0] - K_D) < 1e-9 and abs(merged[1] - KD_ALT) < 1e-9
print("k_eff of that gap: %.3f for d = %.0f nm, %.3f for d = %.0f nm"
      % (merged[0], DEPTH, merged[1], D_ALT))

# ---- a graded layer with the same B gives the same data
K_WALL = 6.0
mean_inv = np.log(K_WALL / K_U) / (K_WALL - K_U)
ramp = B_TRUE / (2 * (mean_inv - 1 / K_U))
k_ramp = np.array([k_from_profile(
    s, lambda t: K_WALL + (K_U - K_WALL) * min(t / ramp, 1.0), ramp)
    for s in SPACINGS])
assert ramp < SPACINGS[0] / 2 and np.max(np.abs(k_ramp - k_exact)) < 1e-8
print("Linear ramp from k = %.1f at the wall over %.3f nm: same k_eff"
      % (K_WALL, ramp))

# ---- neglected effects: spacing, area and spacing-dependent damage
DELTA = 1.0
k_app = np.array([s / (s + DELTA) * k_step(s + DELTA, K_U, DEPTH, K_D)
                  for s in SPACINGS])
ku_s, b_s = fit_line(SPACINGS, k_app)
assert abs(ku_s - K_U) < 1e-7 and abs(b_s - B_TRUE - DELTA / K_U) < 1e-7
print("True spacing %.0f nm above nominal: k_u = %.4f, B = %.4f nm"
      % (DELTA, ku_s, b_s))
AREA_ERROR = 0.02
ku_a, b_a = fit_line(SPACINGS, (1 + AREA_ERROR) * k_exact)
assert abs(ku_a - K_U * (1 + AREA_ERROR)) < 1e-7
print("Area error %.0f %%: k_u = %.4f, B = %.4f nm"
      % (100 * AREA_ERROR, ku_a, b_a))
growth = 1.0 / (SPACINGS[-1] - SPACINGS[0])
depths = DEPTH + growth * (SPACINGS - 60.0)
k_var = np.array([k_step(s, K_U, d, K_D) for s, d in zip(SPACINGS, depths)])
ku_g, b_g = fit_line(SPACINGS, k_var)
assert abs(1 / ku_g - 1 / K_U - 2 * growth * (1 / K_D - 1 / K_U)) < 1e-8
print("Depth rising from %.1f to %.1f nm: k_u = %.4f, B = %.4f nm"
      % (depths[0], depths[-1], ku_g, b_g))

# ---- random error: linear propagation against simulated measurements
sig_inv = NOISE / k_exact**2
sig_ku = K_U**2 * np.sqrt(np.sum((w_icept * sig_inv)**2))
sig_b = np.sqrt(np.sum((w_slope * sig_inv)**2))
rng = np.random.default_rng(7)
noisy = k_exact[:, None] + NOISE * rng.standard_normal((4, 40000))
ku_mc, b_mc = fit_line(SPACINGS, noisy)
assert abs(np.std(ku_mc) / sig_ku - 1) < 0.03
assert abs(np.std(b_mc) / sig_b - 1) < 0.03
print("Random error %.3f in k_eff: sigma(k_u) = %.4f, sigma(B) = %.4f nm"
      % (NOISE, sig_ku, sig_b))


# ---- fringing: finite-volume field of a comb of alternating lines
def comb_flux(s, d, k_d, k_u, above, cell=1.0):
    """Flux/eps0 from a line at V = 1 to the mid-gap plane at V = 0.
    Quarter cell: line centre to mid-gap, mid-height upwards."""
    n_metal = round(LINE_WIDTH / 2 / cell)
    n_line = round(LINE_HEIGHT / 2 / cell)
    nx = n_metal + round(s / 2 / cell)
    ny = n_line + round(above / cell)
    k = np.full((ny, nx), float(k_u))
    k[:n_line, n_metal:n_metal + round(d / cell)] = k_d
    metal = np.zeros((ny, nx), dtype=bool)
    metal[:n_line, :n_metal] = True
    k[metal] = 1e12
    gx = 2 * k[:, :-1] * k[:, 1:] / (k[:, :-1] + k[:, 1:])
    gy = 2 * k[:-1] * k[1:] / (k[:-1] + k[1:])
    idx = np.arange(nx * ny).reshape(ny, nx)
    a = np.concatenate([idx[:, :-1].ravel(), idx[:-1].ravel()])
    b = np.concatenate([idx[:, 1:].ravel(), idx[1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    off = coo_matrix((np.concatenate([-g, -g]),
                      (np.concatenate([a, b]), np.concatenate([b, a]))),
                     shape=(nx * ny, nx * ny)).tocsr()
    to_plane = np.zeros(nx * ny)
    to_plane[idx[:, -1]] = 2 * k[:, -1]
    diagonal = to_plane - np.asarray(off.sum(axis=1)).ravel()
    matrix = (off + diags(diagonal)).tocsr()
    free = np.flatnonzero(~metal.ravel())
    fixed = np.flatnonzero(metal.ravel())
    rows = matrix[free]
    volt = np.ones(nx * ny)
    rhs = -rows[:, fixed] @ np.ones(len(fixed))
    volt[free] = spsolve(rows[:, free].tocsc(), rhs)
    return float(np.sum(to_plane * volt))


# without space above the lines the field solution must be the series law
for s, ke in zip(SPACINGS, k_exact):
    flux = comb_flux(s, DEPTH, K_D, K_U, above=0.0)
    assert abs(flux * (s / 2) / (LINE_HEIGHT / 2) - ke) < 1e-6

ABOVE = 150.0
vacuum = np.array([comb_flux(s, 0, 1, 1, ABOVE) for s in SPACINGS])
k_2d = np.array([comb_flux(s, DEPTH, K_D, K_U, ABOVE)
                 for s in SPACINGS]) / vacuum
k_2d_alt = np.array([comb_flux(s, D_ALT, KD_ALT, K_U, ABOVE)
                     for s in SPACINGS]) / vacuum
fine_vac = comb_flux(SPACINGS[0], 0, 1, 1, ABOVE, 0.5)
fine = comb_flux(SPACINGS[0], DEPTH, K_D, K_U, ABOVE, 0.5) / fine_vac
fine_alt = comb_flux(SPACINGS[0], D_ALT, KD_ALT, K_U, ABOVE, 0.5) / fine_vac
assert abs(fine - k_2d[0]) < 0.01
ku_2d, b_2d = fit_line(SPACINGS, k_2d)
plate = (LINE_HEIGHT / 2) / (SPACINGS / 2)
print("Comb: width %.0f nm, height %.0f nm, dielectric above %.0f nm"
      % (LINE_WIDTH, LINE_HEIGHT, ABOVE))
for i, s in enumerate(SPACINGS):
    print("s = %.0f nm: C/C_plate in vacuum = %.3f, k_eff = %.4f "
          "(d = 5 nm), %.4f (d = 10 nm)"
          % (s, vacuum[i] / plate[i], k_2d[i], k_2d_alt[i]))
print("Line fit to comb k_eff, d = 5 nm: k_u = %.4f, B = %.4f nm"
      % (ku_2d, b_2d))
print("Largest k_eff difference of the two pairs = %.4f"
      % np.max(np.abs(k_2d - k_2d_alt)))
print("s = 30 nm on a 0.5 nm grid: k_eff = %.4f and %.4f, difference %.4f"
      % (fine, fine_alt, abs(fine - fine_alt)))

print("finished without a failed check")
```

It prints:

```
Inputs: k_u = 2.50, d = 5.0 nm, k_d = 4.00
B from the inputs = -1.5000 nm
s = 30 nm: k_eff = 2.8571, rounded 2.86, 1/k_eff = 0.34965, C/length = 50.65 aF/um
s = 40 nm: k_eff = 2.7586, rounded 2.76, 1/k_eff = 0.36232, C/length = 36.66 aF/um
s = 60 nm: k_eff = 2.6667, rounded 2.67, 1/k_eff = 0.37453, C/length = 23.64 aF/um
s = 90 nm: k_eff = 2.6087, rounded 2.61, 1/k_eff = 0.38314, C/length = 15.41 aF/um
Fit to rounded data: 1/k_u = 0.39974, k_u = 2.5016, B = -1.5017 nm
k_u from the 30 and 90 nm rounded data alone = 2.5007
Largest misfit of k_eff = 0.0013
Pairs that give the same k_eff at all four spacings:
  d = 2.5 nm, k_d = 10.061
  d = 3.0 nm, k_d = 6.691
  d = 5.0 nm, k_d = 4.007
  d = 10.0 nm, k_d = 3.080
  d = 15.0 nm, k_d = 2.860
Limits: d > 1.878 nm; d <= 15.0 nm, where k_d = 2.860
dk_d/dd at d = 5 nm: -0.482 per nm
Jacobian singular values: 4.7238, 0.4632, 1.0e-10
Null direction dln(k_d)/dln(d) = -0.6000
With a merged 8 nm gap added: 4.8689, 3.8426, 0.2407
k_eff of that gap: 4.000 for d = 5 nm, 3.077 for d = 10 nm
Linear ramp from k = 6.0 at the wall over 5.004 nm: same k_eff
True spacing 1 nm above nominal: k_u = 2.5000, B = -1.1000 nm
Area error 2 %: k_u = 2.5500, B = -1.4706 nm
Depth rising from 4.5 to 5.5 nm: k_u = 2.5316, B = -1.2000 nm
Random error 0.010 in k_eff: sigma(k_u) = 0.0121, sigma(B) = 0.0797 nm
Comb: width 30 nm, height 60 nm, dielectric above 150 nm
s = 30 nm: C/C_plate in vacuum = 1.521, k_eff = 2.7692 (d = 5 nm), 2.7478 (d = 10 nm)
s = 40 nm: C/C_plate in vacuum = 1.633, k_eff = 2.6957 (d = 5 nm), 2.6774 (d = 10 nm)
s = 60 nm: C/C_plate in vacuum = 1.837, k_eff = 2.6304 (d = 5 nm), 2.6158 (d = 10 nm)
s = 90 nm: C/C_plate in vacuum = 2.115, k_eff = 2.5917 (d = 5 nm), 2.5801 (d = 10 nm)
Line fit to comb k_eff, d = 5 nm: k_u = 2.5093, B = -1.1147 nm
Largest k_eff difference of the two pairs = 0.0214
s = 30 nm on a 0.5 nm grid: k_eff = 2.7681 and 2.7471, difference 0.0209
finished without a failed check
```
